# Testing Molecular Re-emission with Wall Impacts in a Closed Cylinder: verification in Python

```python
"""Wall impacts of molecules in a closed, nonreactive cylinder (free flight).
Claim: re-emission with density cos(theta)/pi gives equal impacts per wall area;
directions uniform in solid angle do not, and their impact density diverges at
the rims as distance**(-1/3).
Lengths are in units of the radius R unless a name ends in _nm; H = height/R.
Laws: 'cosine', 'isotropic' (uniform over the inward hemisphere), 'mixed'
(half specular, half cosine).  Density 1 means the uniform value.
Road 1: three-dimensional ray tracing.  Road 2: a transition matrix between
rings, from one-dimensional integrals over the azimuth of flight."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.stats import chi2

rng = np.random.default_rng(20)


# ---------------------------------------------------------------- ray tracing
def emit(normal, law, incoming=None):
    v = rng.standard_normal(normal.shape)
    v /= np.sqrt((v * v).sum(1))[:, None]
    if law == "isotropic":
        return v * np.where((v * normal).sum(1) < 0, -1.0, 1.0)[:, None]
    v += normal
    v /= np.sqrt((v * v).sum(1))[:, None]
    if law == "mixed" and incoming is not None:
        mirror = incoming - 2 * (incoming * normal).sum(1)[:, None] * normal
        v = np.where((rng.random(len(v)) < 0.5)[:, None], mirror, v)
    return v


def fly(pos, u, H):
    """Next impact: position, inward normal, path, side (-1 floor, 0 wall, 1 top)."""
    x, y, z = pos.T
    ux, uy, uz = u.T
    a = ux**2 + uy**2
    b = x * ux + y * uy
    c = x**2 + y**2 - 1
    t_wall = (-b + np.sqrt(np.maximum(b * b - a * c, 0))) / a
    t_end = np.where(uz > 0, H - z, -z) / uz
    path = np.minimum(t_wall, t_end)
    side = np.where(t_end < t_wall, np.sign(uz), 0).astype(int)
    new = pos + path[:, None] * u
    wall = side == 0
    new[wall, :2] /= np.hypot(new[wall, 0], new[wall, 1])[:, None]
    new[:, 2] = np.clip(new[:, 2], 0, H)
    new[side == 1, 2] = H
    new[side == -1, 2] = 0
    normal = np.zeros_like(new)
    normal[wall, :2] = -new[wall, :2]
    normal[:, 2] = -side
    return new, normal, path, side


def late_impacts(law, H, number, flights):
    pos = np.zeros((number, 3))
    normal = np.tile([0.0, 0.0, 1.0], (number, 1))
    u = None
    for _ in range(flights):
        u = emit(normal, law, u)
        pos, normal, path, side = fly(pos, u, H)
    return pos, path, side


def coarse_bin(r2, z, side):
    """Twelve equal areas for H = 2: floor 0-1, side wall 2-9, top 10-11."""
    wall = 2 + np.minimum((z / 0.25).astype(int), 7)
    outer = (r2 > 0.5).astype(int)
    return np.where(side == 0, wall, np.where(side < 0, outer, 11 - outer))


def traced_transmission(law, H, number, sticking=0.0):
    radius = np.sqrt(rng.random(number))
    pos = np.column_stack([radius, np.zeros(number), np.zeros(number)])
    u = emit(np.tile([0.0, 0.0, 1.0], (number, 1)), "cosine")
    reached = 0
    while len(pos):
        pos, normal, _, side = fly(pos, u, H)
        reached += np.count_nonzero(side == 1)
        keep = (side == 0) & (rng.random(len(pos)) >= sticking)
        pos = pos[keep]
        u = emit(normal[keep], law)
    return reached / number


# ---------------------------------------------------------- transition matrix
gx, gw = np.polynomial.legendre.leggauss(160)
gx = (gx + 1) / 2
beta = np.pi / 2 * gx**3            # nodes crowd towards tangential flight
w_az = gw / 2 * 1.5 * np.pi * gx**2
cp, sp = np.sin(beta), np.cos(beta)
node, node_w = np.polynomial.legendre.leggauss(4)
node, node_w = (node + 1) / 2, node_w / 2
rim_s = np.geomspace(1e-5, 0.25, 44)
rim_s[-1] = 0.25


def transition(law, H):
    """Ring-to-ring probabilities; order: floor, side wall, top."""
    iso = law == "isotropic"

    def cdf_wall(u):                 # axial cosine after leaving the side wall
        u = np.clip(u, -1, 1)
        if iso:
            return (1 + u) / 2
        return 0.5 + (u * np.sqrt(1 - u * u) + np.arcsin(u)) / np.pi

    def cdf_end(u):                  # axial cosine after leaving an end
        return u if iso else u * u

    def axial(h, s):
        return h / np.sqrt(h * h + s * s)

    r_edge = np.concatenate([np.linspace(0, np.sqrt(0.5), 7), 1 - rim_s[::-1], [1.0]])
    steps = round((H - 0.5) / (0.0625 if H < 5 else 0.25))
    middle = np.linspace(0.25, H - 0.25, steps + 1)[1:-1]
    z_edge = np.concatenate([[0.0], rim_s, middle, H - rim_s[::-1], [H]])
    nd, nw = len(r_edge) - 1, len(z_edge) - 1
    area_end, area_wall = np.pi * np.diff(r_edge**2), 2 * np.pi * np.diff(z_edge)
    P = np.zeros((2 * nd + nw, 2 * nd + nw))
    R = r_edge[:, None]
    ca = np.sqrt(cp**2 + (1 - R**2) * sp**2)
    far_w = ca + R * cp
    near_w = (1 - R**2) / far_w
    wt = R * cp * w_az * (2 / np.pi / ca if iso else 1.0)

    def wall_to_end(h):
        part = cdf_wall(axial(h, near_w)) - cdf_wall(axial(h, far_w))
        return np.diff((part * wt).sum(1))

    for i in range(nw):
        for q, g in zip(node, node_w):
            z = z_edge[i] + q * (z_edge[i + 1] - z_edge[i])
            side = (cdf_wall(axial((z_edge - z)[:, None], 2 * cp)) * wt[-1]).sum(1)
            P[nd + i] += g * np.concatenate(
                [wall_to_end(z), np.diff(side), wall_to_end(H - z)])
    for i in range(nd):
        for q, g in zip(node, node_w):
            r = np.sqrt(r_edge[i]**2 + q * (r_edge[i + 1]**2 - r_edge[i]**2))
            c_in = np.sqrt(cp**2 + (1 - r * r) * sp**2) + r * cp
            c_out = (1 - r * r) / c_in
            zz = z_edge[:, None]
            side = ((cdf_end(axial(zz, c_in)) + cdf_end(axial(zz, c_out)))
                    * w_az / np.pi).sum(1)
            k = np.minimum(R / r, 1)
            cphi = np.sqrt(cp**2 + (1 - k * k) * sp**2)
            root = np.sqrt(np.maximum(R**2 - (r * k * sp)**2, 0))
            near = np.maximum(r * cphi - root, 0)
            out = np.maximum(root - r * cphi, 0)
            part = (cdf_end(axial(H, near)) - cdf_end(axial(H, r * cphi + root))
                    + 1 - cdf_end(axial(H, out)))
            end = np.diff((part * k * cp / cphi * w_az / np.pi).sum(1))
            side = np.diff(side)
            P[i, nd:] += g * np.concatenate([side, end])
            P[nd + nw + i, :nd + nw] += g * np.concatenate([end, side[::-1]])
    area = np.concatenate([area_end, area_wall, area_end])
    return P, area, r_edge, z_edge


def stationary(P):
    A = P.T - np.eye(len(P))
    A[-1] = 1
    rhs = np.zeros(len(P))
    rhs[-1] = 1
    return np.linalg.solve(A, rhs)


def second_eigenvalue(P):
    return np.sort(np.abs(np.linalg.eigvals(P)))[-2]


def matrix_transmission(P_law, P_cos, area, nd, sticking=0.0):
    wall = slice(nd, len(area) - nd)
    entry = area[:nd] / area[:nd].sum() @ P_cos[:nd]
    stay = 1 - sticking
    Q = P_law[wall, wall]
    to_top = P_law[wall, -nd:].sum(1)
    later = np.linalg.solve(np.eye(len(Q)) - stay * Q, stay * to_top)
    return entry[-nd:].sum() + entry[wall] @ later


# ------------------------------------------------------------ example's inputs
radius_nm, depth_nm, long_nm = 50.0, 100.0, 1000.0
temperature, pressure_torr, molecule_nm, sticking = 500.0, 1.0, 0.6, 0.01
H, H_long = depth_nm / radius_nm, long_nm / radius_nm
number, flights, hole_number = 120000, 25, 40000
chi_limit = chi2.isf(1e-5, 11)

# emission laws
up = np.tile([0.0, 0.0, 1.0], (number, 1))
mean_cos = {law: emit(up, law)[:, 2].mean() for law in ("cosine", "isotropic")}
assert abs(mean_cos["cosine"] - 2 / 3) < 0.004      # over five standard errors
assert abs(mean_cos["isotropic"] - 1 / 2) < 0.005

# matrices and stationary states of the short cavity
Pc, area, r_edge, z_edge = transition("cosine", H)
Pi = transition("isotropic", H)[0]
nd, nw = len(r_edge) - 1, len(z_edge) - 1
for P in (Pc, Pi):
    assert np.abs(P.sum(1) - 1).max() < 1e-6 and P.min() > -1e-6
uniform = area / area.sum()
dens_c, pi_i = stationary(Pc) / uniform, stationary(Pi)
dens_i = pi_i / uniform
error_c = np.abs(dens_c - 1).max()
assert error_c < 2e-3                                # quadrature error only
lam_c, lam_i = second_eigenvalue(Pc), second_eigenvalue(Pi)
assert max(lam_c, lam_i)**flights < 1e-4


def asymmetry(P, rows, cols):
    forward = area[rows, None] * P[rows, cols]
    back = (area[cols, None] * P[cols, rows]).T
    return np.abs(forward - back).max() / forward.max()


floor, wall, top = slice(0, nd), slice(nd, nd + nw), slice(nd + nw, None)
asym_ww, asym_ee = asymmetry(Pi, wall, wall), asymmetry(Pi, floor, top)
asym_we, asym_cos = asymmetry(Pi, wall, floor), asymmetry(Pc, wall, floor)
assert max(asym_ww, asym_ee, asym_cos) < 3e-3 and asym_we > 0.05

# one isotropic flight from a uniform start: centre of an end
centre_formula = 2 - (H + 1) / np.sqrt(H * H + 1)
centre_sum = (quad(lambda z: z / (1 + z * z)**1.5, 0, H)[0]
              + quad(lambda s: s * H / (s * s + H * H)**1.5, 0, 1)[0])
centre_matrix = (uniform @ Pi / uniform)[0]
assert abs(centre_sum - centre_formula) < 1e-9
assert abs(centre_matrix - centre_formula) < 0.01    # ring of finite radius

# rim exponent: integral condition, then slope of the full stationary solution
for a in (1 / 3, 1 / 2):
    gain = quad(lambda x: np.exp((1 - a) * x) / (2 * np.cosh(x)) / np.pi,
                -60, 90, limit=400, points=[0.0])[0]
    assert abs(gain - 1 / (2 * np.sin(np.pi * a / 2))) < 1e-6
s_mid = np.sqrt(rim_s[1:] * rim_s[:-1])
rim_wall = dens_i[nd + 1:nd + len(rim_s)]
rim_end = dens_i[:nd][::-1][1:len(rim_s)]
fit = (s_mid > 1e-4) & (s_mid < 3e-3)
exponent = -np.polyfit(np.log(s_mid[fit]), np.log((rim_wall + rim_end)[fit]), 1)[0]
assert abs(exponent - 1 / 3) < 0.01
near_rim = [np.interp(np.log(1 / radius_nm), np.log(s_mid), d) for d in (rim_wall, rim_end)]

# ray tracing in the short cavity
r_mid2 = (r_edge[1:]**2 + r_edge[:-1]**2) / 2
z_mid = (z_edge[1:] + z_edge[:-1]) / 2
label = coarse_bin(np.concatenate([r_mid2, np.ones(nw), r_mid2]),
                   np.concatenate([np.zeros(nd), z_mid, np.full(nd, H)]),
                   np.repeat([-1, 0, 1], [nd, nw, nd]))
prob_i = np.bincount(label, weights=pi_i, minlength=12)
flat = np.full(12, 1 / 12)
assert np.abs(np.bincount(label, weights=uniform) - flat).max() < 1e-9


def chi_square(count, prob):
    expected = count.sum() * prob
    return ((count - expected)**2 / expected).sum()


counts = {}
for law, n_flights in (("cosine", flights), ("isotropic", flights), ("mixed", 45)):
    pos, path, side = late_impacts(law, H, number, n_flights)
    bins = coarse_bin(pos[:, 0]**2 + pos[:, 1]**2, pos[:, 2], side)
    counts[law] = np.bincount(bins, minlength=12)
    if law == "cosine":
        flight, flight_se = path.mean(), path.std() / np.sqrt(number)
chi_c, chi_m = chi_square(counts["cosine"], flat), chi_square(counts["mixed"], flat)
chi_i, chi_im = (chi_square(counts["isotropic"], p) for p in (flat, prob_i))
assert chi_c < chi_limit and chi_m < chi_limit and chi_im < chi_limit
assert chi_i > 5 * chi_limit
flight_formula = 2 * H / (1 + H)
assert abs(flight - flight_formula) < 5 * flight_se
phi2 = ((prob_i - flat)**2 / flat).sum()
needed = 5 * np.sqrt(2 * 11) / phi2

# isotropic law in a sphere, all molecules started at one pole
p = np.tile([0.0, 0.0, 1.0], (number, 1))
for _ in range(15):
    u = emit(-p, "isotropic")
    p = p - 2 * (u * p).sum(1)[:, None] * u
    p /= np.sqrt((p * p).sum(1))[:, None]
chi_sphere = chi_square(np.histogram(p[:, 2], bins=12, range=(-1, 1))[0], flat)
assert chi_sphere < chi_limit

# long hole: penetration and burn-in
Lc, area_l, _, z_l = transition("cosine", H_long)
Li = transition("isotropic", H_long)[0]
lam_long = second_eigenvalue(Lc)
burn = [np.log(1e-3) / np.log(lam) for lam in (lam_c, lam_long)]
dens_l = (stationary(Li) / (area_l / area_l.sum()))[nd:-nd]
zl_mid = (z_l[1:] + z_l[:-1]) / 2
half = dens_l[(zl_mid > H_long / 4) & (zl_mid < 3 * H_long / 4)]
W = {}
for name, law, matrix, stick in (("cosine", "cosine", Lc, 0.0),
                                 ("isotropic", "isotropic", Li, 0.0),
                                 ("sticking", "cosine", Lc, sticking)):
    exact = matrix_transmission(matrix, Lc, area_l, nd, stick)
    traced = traced_transmission(law, H_long, hole_number, stick)
    assert abs(exact - traced) < 4.5 * np.sqrt(exact * (1 - exact) / hole_number)
    W[name] = (exact, traced)

# neglected effects
free_path_nm = 1e9 * const.k * temperature / (
    np.sqrt(2) * np.pi * (molecule_nm * 1e-9)**2 * pressure_torr * const.torr)
flight_nm = flight_formula * radius_nm

print(f"cavity diameter {2*radius_nm:.0f} nm, depth {depth_nm:.0f} nm; long hole {long_nm:.0f} nm")
print(f"molecules traced {number}, flights before counting {flights - 1}")
print(f"mean emission cosine: cosine law {mean_cos['cosine']:.4f}, isotropic {mean_cos['isotropic']:.4f}")
print("impacts per area / uniform value, 12 equal areas (floor, wall upward, top)")
print("bin  place         cosine traced  isotropic traced  isotropic matrix")
places = (["floor inner", "floor outer"]
          + [f"wall {12.5*j:.1f}-{12.5*(j+1):.1f}" for j in range(8)]
          + ["top outer", "top inner"])
for j, place in enumerate(places):
    print(f"{j+1:2d}  {place:16s} {12*counts['cosine'][j]/number:.4f}"
          f"  {12*counts['isotropic'][j]/number:.4f}  {12*prob_i[j]:.4f}")
print(f"(wall heights in nm; inner/outer boundary at radius {radius_nm*np.sqrt(0.5):.2f} nm)")
print(f"standard error of a traced uniform bin: {np.sqrt(11/number):.4f}")
print(f"chi-square limit (11 degrees of freedom, chance 1e-5): {chi_limit:.1f}")
print(f"chi-square against uniform: cosine {chi_c:.1f}, half specular {chi_m:.1f}, isotropic {chi_i:.1f}")
print(f"chi-square isotropic traced against matrix: {chi_im:.1f}")
print(f"chi-square isotropic law in a sphere against uniform: {chi_sphere:.1f}")
print(f"phi squared of isotropic law: {phi2:.5f}; impacts for mean chi-square excess of 5 sigma (not a sufficient sample): {needed:.0f}")
print(f"largest departure from 1, cosine matrix: {error_c:.1e}")
print(f"isotropic exchange asymmetry: wall-wall {asym_ww:.1e}, end-end {asym_ee:.1e}, wall-end {asym_we:.3f}")
print(f"cosine exchange asymmetry, wall-end: {asym_cos:.1e}")
print(f"end centre after one isotropic flight: formula {centre_formula:.4f}, matrix ring {centre_matrix:.4f}")
print(f"rim exponent: fitted {exponent:.4f}, predicted {1/3:.4f}")
print(f"isotropic density 1 nm from rim: wall {near_rim[0]:.3f}, end {near_rim[1]:.3f}")
print(f"second eigenvalue: cosine {lam_c:.4f}, isotropic {lam_i:.4f}, cosine long hole {lam_long:.4f}")
print(f"flights for decay to 0.001: cavity {burn[0]:.1f}, closed long hole {burn[1]:.0f}")
print(f"mean flight: traced {flight*radius_nm:.2f} nm, 4V/A {flight_nm:.2f} nm")
print(f"long closed hole, isotropic, middle half of wall: max/min density {half.max()/half.min():.4f}")
print("probability to reach far end of open long hole (matrix, traced):")
for name, (exact, traced) in W.items():
    print(f"  {name:10s} {exact:.4f}  {traced:.4f}")
print(f"isotropic/cosine ratio of these probabilities: {W['isotropic'][0]/W['cosine'][0]:.3f}")
print(f"sticking probability in the third case: {sticking:.2f}")
print(f"gas: {temperature:.0f} K, {pressure_torr:.0f} Torr, molecular diameter {molecule_nm:.1f} nm")
print(f"mean free path {free_path_nm:.0f} nm; gas collisions per flight {flight_nm/free_path_nm:.5f}")
print(f"molecular diameter / cavity diameter: {molecule_nm/(2*radius_nm):.4f}")
print("tests ok")
```

It prints:

```
cavity diameter 100 nm, depth 100 nm; long hole 1000 nm
molecules traced 120000, flights before counting 24
mean emission cosine: cosine law 0.6656, isotropic 0.5007
impacts per area / uniform value, 12 equal areas (floor, wall upward, top)
bin  place         cosine traced  isotropic traced  isotropic matrix
 1  floor inner      0.9994  0.6978  0.6948
 2  floor outer      0.9822  1.2604  1.2566
 3  wall 0.0-12.5    0.9928  1.4166  1.4270
 4  wall 12.5-25.0   1.0040  0.9450  0.9406
 5  wall 25.0-37.5   1.0161  0.8430  0.8555
 6  wall 37.5-50.0   1.0032  0.8241  0.8255
 7  wall 50.0-62.5   1.0053  0.8159  0.8255
 8  wall 62.5-75.0   0.9865  0.8409  0.8555
 9  wall 75.0-87.5   1.0056  0.9500  0.9406
10  wall 87.5-100.0  0.9991  1.4416  1.4270
11  top outer        1.0006  1.2602  1.2566
12  top inner        1.0052  0.7045  0.6948
(wall heights in nm; inner/outer boundary at radius 35.36 nm)
standard error of a traced uniform bin: 0.0096
chi-square limit (11 degrees of freedom, chance 1e-5): 43.2
chi-square against uniform: cosine 9.2, half specular 11.4, isotropic 8030.4
chi-square isotropic traced against matrix: 10.6
chi-square isotropic law in a sphere against uniform: 12.5
phi squared of isotropic law: 0.06603; impacts for mean chi-square excess of 5 sigma (not a sufficient sample): 355
largest departure from 1, cosine matrix: 1.9e-06
isotropic exchange asymmetry: wall-wall 3.6e-05, end-end 4.8e-15, wall-end 0.898
cosine exchange asymmetry, wall-end: 1.2e-09
end centre after one isotropic flight: formula 0.6584, matrix ring 0.6601
rim exponent: fitted 0.3332, predicted 0.3333
isotropic density 1 nm from rim: wall 2.104, end 2.005
second eigenvalue: cosine 0.4574, isotropic 0.5761, cosine long hole 0.9738
flights for decay to 0.001: cavity 8.8, closed long hole 260
mean flight: traced 66.64 nm, 4V/A 66.67 nm
long closed hole, isotropic, middle half of wall: max/min density 1.0473
probability to reach far end of open long hole (matrix, traced):
  cosine     0.1097  0.1089
  isotropic  0.1318  0.1310
  sticking   0.0615  0.0614
isotropic/cosine ratio of these probabilities: 1.201
sticking probability in the third case: 0.01
gas: 500 K, 1 Torr, molecular diameter 0.6 nm
mean free path 32373 nm; gas collisions per flight 0.00206
molecular diameter / cavity diameter: 0.0060
tests ok
```
